# Why a More Opaque Barrier Can Raise Normal–Superconductor Conductance: test program

```python
"""
Claim under test: a normal metal joined to a superconductor through two
barriers of small transmission G1, G2 has the phase-averaged conductance
    g = 2 G1^2 G2^2 / (G1^2 + G2^2)^(3/2)      (e^2/h per orbital mode)
which, at fixed G2, is largest at G1 = sqrt(2) G2.
For any transmission, with A = (G/(2-G))^2 for each barrier,
    g = 4 A1 A2 / (A1 + A2 - A1 A2)^(3/2),  maximum at A1 = 2 A2/(1 - A2)
if A2 <= 1/3; for larger A2 g is largest without barrier 1 (A1 = 1).
phi is the round-trip phase between the barriers; spin is included in g.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize_scalar


def andreev_single(G):
    return (G / (2 - G)) ** 2


def g_coherent(G1, G2):
    A1, A2 = andreev_single(G1), andreev_single(G2)
    return 4 * A1 * A2 / (A1 + A2 - A1 * A2) ** 1.5


def g_low(G1, G2):
    return 2 * G1**2 * G2**2 / (G1**2 + G2**2) ** 1.5


def g_independent(G1, G2):
    A1, A2 = andreev_single(G1), andreev_single(G2)
    return 4 * A2 * np.sqrt(A1 / (A1 + A2 - A1 * A2))


def g_normal(G1, G2):
    return 2 * G1 * G2 / (G1 + G2 - G1 * G2)


def best_G1(G2):
    A2 = andreev_single(G2)
    s = np.sqrt(2 * A2 / (1 - A2))
    return 2 * s / (1 + s)


def phases(n):
    return 2 * np.pi * np.arange(n) / n


def transmission(phi, G1, G2):
    RR = (1 - G1) * (1 - G2)
    return G1 * G2 / (1 + RR - 2 * np.sqrt(RR) * np.cos(phi))


def g_quadrature(G1, G2, n=8000):
    T = transmission(phases(n), G1, G2)
    return np.mean(4 * T**2 / (2 - T) ** 2)


def electron_to_hole(phi_e, phi_h, G1, G2, alpha2=-1.0):
    """Andreev probability; alpha2 = squared ideal Andreev amplitude."""
    r1, r2 = np.sqrt(1 - G1), np.sqrt(1 - G2)
    ze, zh = np.exp(1j * phi_e), np.exp(1j * phi_h)
    re = (r1 * ze - r2) / (1 - r1 * r2 * ze)
    rh = (r1 * zh - r2) / (1 - r1 * r2 * zh)
    TT = transmission(phi_e, G1, G2) * transmission(phi_h, G1, G2)
    return TT / np.abs(1 - alpha2 * re * np.conj(rh)) ** 2


def bdg_matching(G1, G2, E, gap, L):
    """Bogoliubov-de Gennes wave matching, two delta barriers at 0 and L.
    Units: hbar^2/2m = 1, Fermi energy = 1. Returns |a|^2 (hole) and |b|^2."""
    H1, H2 = 2 * np.sqrt(1 / G1 - 1), 2 * np.sqrt(1 / G2 - 1)
    ke, kh = np.sqrt(1 + E), np.sqrt(1 - E)
    om = np.sqrt(gap**2 - E**2)
    q1, q2 = np.sqrt(1 + 1j * om), -np.sqrt(1 - 1j * om)
    v1, v2 = (E - 1j * om) / gap, (E + 1j * om) / gap
    P, Q = np.exp(1j * ke * L), np.exp(1j * kh * L)
    M = np.zeros((len(L), 8, 8), complex)
    rhs = np.zeros((len(L), 8, 1), complex)
    # unknowns: b, a, electron right/left, hole +/-, two decaying waves in S
    M[:, 0, 0], M[:, 0, 2], M[:, 0, 3] = 1, -1, -1
    rhs[:, 0, 0] = -1
    M[:, 1, 0], M[:, 1, 2], M[:, 1, 3] = 1j * ke - H1, 1j * ke, -1j * ke
    rhs[:, 1, 0] = 1j * ke + H1
    M[:, 2, 1], M[:, 2, 4], M[:, 2, 5] = 1, -1, -1
    M[:, 3, 1], M[:, 3, 4], M[:, 3, 5] = -1j * kh - H1, 1j * kh, -1j * kh
    M[:, 4, 2], M[:, 4, 3], M[:, 4, 6], M[:, 4, 7] = P, 1 / P, -1, -1
    M[:, 5, 4], M[:, 5, 5], M[:, 5, 6], M[:, 5, 7] = Q, 1 / Q, -v1, -v2
    M[:, 6, 2], M[:, 6, 3] = -1j * ke * P, 1j * ke / P
    M[:, 6, 6], M[:, 6, 7] = 1j * q1 - H2, 1j * q2 - H2
    M[:, 7, 4], M[:, 7, 5] = -1j * kh * Q, 1j * kh / Q
    M[:, 7, 6], M[:, 7, 7] = (1j * q1 - H2) * v1, (1j * q2 - H2) * v2
    x = np.linalg.solve(M, rhs)[:, :, 0]
    return np.abs(x[:, 1]) ** 2 * kh / ke, np.abs(x[:, 0]) ** 2


# --- Wave matching against the averaged formulas, zero and finite energy
bdg_error = 0.0
energy_rows = []
for G1, G2 in [(0.3, 0.2), (0.2, 0.3), (0.6, 0.15), (0.15, 0.15)]:
    gap = 1e-5
    L = 50 + np.pi * np.arange(600) / 600
    hole, electron = bdg_matching(G1, G2, 0.0, gap, L)
    assert np.allclose(hole + electron, 1, atol=1e-7)
    error = abs(4 * hole.mean() / g_coherent(G1, G2) - 1)
    bdg_error = max(bdg_error, error)
    E = 0.3 * gap
    a2 = np.exp(-2j * np.arccos(E / gap))
    p = phases(600)
    relative = []
    for L0 in (4.0e4, 4.0e5):
        hole, _ = bdg_matching(G1, G2, E, gap,
                               L0 + np.pi * np.arange(600) / 600)
        delta = 2 * E * L0       # 4 E L / (hbar v) with hbar v = 2
        model = electron_to_hole(p + delta / 2, p - delta / 2,
                                 G1, G2, a2).mean()
        assert abs(hole.mean() / model - 1) < 2e-3
        relative.append(4 * hole.mean() / g_coherent(G1, G2))
    # a small phase difference may raise or lower g; delta = 2.4, reached in
    # the longer layer, suppresses it for these four pairs. The effect of delta
    # is periodic in 2 pi, so a larger delta need not suppress g
    assert relative[1] < 0.7
    energy_rows.append((G1, G2, relative[0], relative[1]))
assert bdg_error < 1e-3          # corrections of order gap / Fermi energy

# --- Small electron-hole phase difference: sign and size of the change
p = phases(8000)
small_delta = 0.001
for G1, G2, sign in [(0.01, 0.01, 1), (0.015, 0.01, -1)]:
    shifted = electron_to_hole(p + small_delta / 2, p - small_delta / 2,
                               G1, G2).mean()
    change = shifted / electron_to_hole(p, p, G1, G2).mean() - 1
    c0 = (G1**2 + G2**2) / 2
    predicted = small_delta**2 / c0 * (0.75 - 5 * G1**2 / (8 * c0))
    assert change * sign > 0
    # two nearly cancelling terms: order-G corrections are magnified
    assert abs(change / predicted - 1) < 0.2

# --- Phase quadrature, normal state, and independent electron/hole phases
for G1, G2 in [(0.02, 0.01), (0.14, 0.1), (0.7, 0.4), (0.95, 0.6)]:
    assert abs(g_quadrature(G1, G2) / g_coherent(G1, G2) - 1) < 1e-8
    mean_T = transmission(phases(8000), G1, G2).mean()
    assert abs(2 * mean_T / g_normal(G1, G2) - 1) < 1e-8
p = phases(700)
scan = []
for G1 in (0.15, 0.2, 0.3, 0.5, 0.8):
    avg = 4 * electron_to_hole(p[:, None], p[None, :], G1, 0.2).mean()
    assert abs(avg / g_independent(G1, 0.2) - 1) < 1e-6
    scan.append(avg)
assert np.all(np.diff(scan) > 0)     # no maximum without coherence

# --- Maximum found numerically from the quadrature
ratios = {}
for G2 in (0.01, 0.03, 0.1, 0.3):
    found = minimize_scalar(lambda x: -g_quadrature(x * G2, G2),
                            bounds=(0.7, 3.2), method="bounded",
                            options={"xatol": 1e-7})
    ratios[G2] = found.x
    assert abs(found.x * G2 / best_G1(G2) - 1) < 1e-4
assert abs(ratios[0.01] / np.sqrt(2) - 1) < 0.005
low_error = g_low(np.sqrt(2) * 0.01, 0.01) / g_quadrature(np.sqrt(2) * 0.01, 0.01) - 1
assert abs(low_error) < 0.01
assert abs(g_low(np.sqrt(2), 1) - 4 / (3 * np.sqrt(3))) < 1e-12
threshold = np.sqrt(3) - 1
for G2, sign in ((threshold - 0.03, 1), (threshold + 0.03, -1)):
    gain = g_quadrature(0.998, G2) - g_quadrature(1.0, G2)
    assert gain * sign > 0

# --- Average = peak height times width, near-resonance limit
for G1, G2 in [(0.002, 0.002), (0.004, 0.002), (0.01, 0.002)]:
    T0 = transmission(0.0, G1, G2)
    peak = (T0 / (2 - T0)) ** 2
    assert abs(peak / (2 * G1 * G2 / (G1**2 + G2**2)) ** 2 - 1) < 0.03
    width = g_quadrature(G1, G2, 30000) / peak
    assert abs(width / (np.hypot(G1, G2) / 2) - 1) < 0.05

# --- Many modes: full scattering matrices with mode mixing
rng = np.random.default_rng(7)


def random_unitary(n):
    z = rng.normal(size=(n, n)) + 1j * rng.normal(size=(n, n))
    q, r = np.linalg.qr(z)
    d = np.diag(r)
    return q * (d / np.abs(d))


def with_barriers(S, G1, G2):
    n = len(S) // 2
    t = np.sqrt(np.repeat([G1, G2], n))
    r = np.sqrt(1 - np.repeat([G1, G2], n))
    inner = np.linalg.solve(np.eye(2 * n) - S * r, S * t)
    return t[:, None] * inner - np.diag(r)


def ns_conductance(S):
    """Direct sum of all Andreev reflections, in e^2/h, all modes."""
    n = len(S) // 2
    t21, t12, r22 = S[n:, :n], S[:n, n:], S[n:, n:]
    at_S = np.linalg.solve(np.eye(n) + r22 @ r22.conj(), t21)
    return 4 * np.sum(np.abs(t12.conj() @ at_S) ** 2)


n = 60
U = random_unitary(n)
Z = np.zeros((n, n))
S = with_barriers(np.block([[Z, U.T], [U, Z]]), 0.2, 0.1)
T_matrix = np.sort(np.linalg.svd(S[n:, :n], compute_uv=False) ** 2)
T_phase = np.sort(transmission(np.angle(np.linalg.eigvals(U.T @ U)), 0.2, 0.1))
assert np.allclose(T_matrix, T_phase, atol=1e-9)
T = T_matrix
assert abs(ns_conductance(S) / np.sum(4 * T**2 / (2 - T) ** 2) - 1) < 1e-8

# --- Worked example: Nb / n-InAs layer / thin barrier / n-InAs, rough values
density_cm3, mass, mobility = 1e18, 0.04, 1e4
L_nm, area_nm2, gap_eV, temp_K, G2 = 100.0, 1e6, 1.4e-3, 0.3, 0.1
barrier_nm, eps_r, lead_nm = 2.0, 10.0, 1000.0
hbar2_over_m = const.hbar**2 / const.m_e / const.e * 1e18    # eV nm^2
kF = (3 * np.pi**2 * density_cm3 * 1e-21) ** (1 / 3)         # 1/nm
fermi_eV = hbar2_over_m * kF**2 / (2 * mass)
hv = hbar2_over_m * kF / mass                                # eV nm
kT = const.k * temp_K / const.e
modes = kF**2 * area_nm2 / (4 * np.pi)
free_path = const.hbar * kF * 1e9 * mobility * 1e-4 / const.e * 1e9
e2h = const.e**2 / const.h
G1_best = best_G1(G2)
g_best = g_coherent(G1_best, G2)

# strong scattering inside the layer: chaotic limit
n_cavity, samples, G1_open = 200, 16, 0.6
cavity = []
for _ in range(samples):
    U = random_unitary(2 * n_cavity)
    S0 = U.T @ U
    cavity.append([ns_conductance(with_barriers(S0, G, G2)) / n_cavity
                   for G in (G1_best, G1_open)])
cavity = np.array(cavity)
cavity_mean = cavity.mean(axis=0)
cavity_err = cavity.std(axis=0, ddof=1) / np.sqrt(samples)
# finite mode number and order-G corrections are several per cent here
assert abs(cavity_mean[0] / g_best - 1) < 0.2
assert cavity_mean[0] > 1.5 * cavity_mean[1]

# thermal electron-hole dephasing, averaged over directions and energy
xg, wg = np.polynomial.legendre.leggauss(24)
cosines, wcos = (xg + 1) / 2, wg / 2 * (xg + 1)
xe, we = np.polynomial.legendre.leggauss(32)
energy_x = 7.5 * (xe + 1)
wenergy = 7.5 * we / (2 * np.cosh(energy_x / 2) ** 2)
phi_grid = phases(400)[None, None, :]


def g_thermal(G1, thermal_eV):
    E = energy_x * thermal_eV
    half = (2 * E[:, None] * L_nm / (hv * cosines[None, :]))[:, :, None]
    a2 = np.exp(-2j * np.arccos(E / gap_eV))[:, None, None]
    R = electron_to_hole(phi_grid + half, phi_grid - half, G1, G2, a2)
    return 4 * wenergy @ R.mean(axis=2) @ wcos


assert abs(g_thermal(G1_best, kT * 1e-4) / g_best - 1) < 1e-3
g_warm = g_thermal(G1_best, kT)
assert g_warm < g_best
warm = minimize_scalar(lambda x: -g_thermal(x, kT), bounds=(0.06, 0.5),
                       method="bounded", options={"xatol": 1e-4})

# angle-dependent transparency of two delta barriers, u = cos^2(angle)
xu, wu = np.polynomial.legendre.leggauss(200)
u, wu = (xu + 1) / 2, wu / 2


def mean_G(z):
    return np.sum(wu * u / (u + z))


def z_for(target):
    lo, hi = 1e-6, 1e4
    for _ in range(100):
        mid = np.sqrt(lo * hi)
        lo, hi = (mid, hi) if mean_G(mid) > target else (lo, mid)
    return mid


z2 = z_for(G2)
angle = minimize_scalar(
    lambda G: -np.sum(wu * g_coherent(u / (u + z_for(G)), u / (u + z2))),
    bounds=(0.06, 0.5), method="bounded", options={"xatol": 1e-6})

# perfectly smooth layer: thickness varied over half a Fermi wavelength
c = (np.arange(8000) + 0.5) / 8000
smooth = []
for L in L_nm + np.pi / kF * np.arange(40) / 40:
    T = transmission(2 * kF * L * c, G1_best, G2)
    smooth.append(np.mean(2 * c * 4 * T**2 / (2 - T) ** 2))
smooth = np.array(smooth)

capacitance = eps_r * const.epsilon_0 * area_nm2 * 1e-18 / (barrier_nm * 1e-9)
charging = const.e / (2 * capacitance)
lead_ohm = (lead_nm * 1e-9 / (area_nm2 * 1e-18)
            / (density_cm3 * 1e6 * const.e * mobility * 1e-4))
coherence_eV = hv * np.hypot(G1_best, G2) / (4 * L_nm)

print(f"wave matching vs formula, largest rel. error: {bdg_error:.1e}")
print("g(E = 0.3 gap)/g(0) by wave matching, short and 10x longer layer:")
for G1, G2_row, short, long in energy_rows:
    print(f"G1 = {G1:.2f}, G2 = {G2_row:.2f}: {short:.3f}, {long:.3f}")
for key, value in ratios.items():
    print(f"G2 = {key:.2f}: numerical best G1/G2 = {value:.4f}")
print(f"sqrt(2) = {np.sqrt(2):.4f}; limit of G2 for a gain = {threshold:.4f}")
print(f"low formula, rel. error at G2 = 0.01: {low_error:.4f}")
print(f"density {density_cm3:.0e} cm^-3, mass {mass} m_e")
print(f"mobility {mobility:.0f} cm2/Vs, layer {L_nm:.0f} nm")
print(f"area {area_nm2:.0e} nm^2, gap {gap_eV:.4f} eV, T = {temp_K} K")
print(f"Fermi wave number {kF:.4f} 1/nm, Fermi energy {fermi_eV:.4f} eV")
print(f"hbar*v_F = {hv:.4f} eV nm, orbital modes = {modes:.0f}")
print("g in e^2/h per mode at G2 = 0.1:")
print("G1      coherent  low-G    indep.   normal   peak")
for G1 in (1.0, 0.6, 0.3, 0.2, G1_best, 0.1, 0.05):
    T0 = transmission(0.0, G1, G2)
    low = f"{g_low(G1, G2):.5f}" if G1 <= 0.3 else "   -   "
    print(f"{G1:.4f}  {g_coherent(G1, G2):.5f}   {low}  "
          f"{g_independent(G1, G2):.5f}  {g_normal(G1, G2):.5f}  "
          f"{(T0 / (2 - T0))**2:.4f}")
print(f"best G1 = {G1_best:.4f}, ratio = {G1_best / G2:.4f}")
print(f"gain over no barrier 1: factor {g_best / g_coherent(1.0, G2):.3f}")
print(f"conductance at best G1: {1e3 * modes * g_best * e2h:.2f} mS")
print(f"same as resistance: {1 / (modes * g_best * e2h):.2f} ohm")
print(f"conductance, no barrier 1: "
      f"{1e3 * modes * g_coherent(1.0, G2) * e2h:.2f} mS")
print("Neglected effects:")
print(f"kT = {kT:.2e} eV, coherence energy = {coherence_eV:.2e} eV")
print(f"gap/kT = {gap_eV / kT:.1f}")
print(f"thermal change of g at best G1: {100 * (g_warm / g_best - 1):.2f} %")
print(f"best G1/G2 at {temp_K} K: {warm.x / G2:.3f}")
print(f"best mean G1/G2, angle-dependent barriers: {angle.x / G2:.3f}")
print(f"smooth layer: mean g = {smooth.mean():.4f}, "
      f"rms spread = {100 * smooth.std() / smooth.mean():.1f} %")
print(f"mean free path {free_path:.0f} nm")
print(f"normal-state path while trapped, 2L/(G1+G2): {2 * L_nm / (G1_best + G2):.0f} nm")
print(f"chaotic layer, best G1: g = {cavity_mean[0]:.4f} "
      f"+- {cavity_err[0]:.4f}")
print(f"chaotic layer, G1 = {G1_open}: g = {cavity_mean[1]:.4f} "
      f"+- {cavity_err[1]:.4f}")
print(f"charging energy (barrier {barrier_nm} nm, eps {eps_r}): "
      f"{charging:.1e} eV")
print(f"lead resistance per {lead_nm:.0f} nm: {lead_ohm:.2f} ohm")
print("every check passed")
```

Running it gives:

```
wave matching vs formula, largest rel. error: 3.7e-06
g(E = 0.3 gap)/g(0) by wave matching, short and 10x longer layer:
G1 = 0.30, G2 = 0.20: 0.863, 0.063
G1 = 0.20, G2 = 0.30: 1.400, 0.099
G1 = 0.60, G2 = 0.15: 1.010, 0.233
G1 = 0.15, G2 = 0.15: 0.724, 0.023
G2 = 0.01: numerical best G1/G2 = 1.4113
G2 = 0.03: numerical best G1/G2 = 1.4056
G2 = 0.10: numerical best G1/G2 = 1.3873
G2 = 0.30: numerical best G1/G2 = 1.3484
sqrt(2) = 1.4142; limit of G2 for a gain = 0.7321
low formula, rel. error at G2 = 0.01: -0.0050
density 1e+18 cm^-3, mass 0.04 m_e
mobility 10000 cm2/Vs, layer 100 nm
area 1e+06 nm^2, gap 0.0014 eV, T = 0.3 K
Fermi wave number 0.3094 1/nm, Fermi energy 0.0912 eV
hbar*v_F = 0.5893 eV nm, orbital modes = 7616
g in e^2/h per mode at G2 = 0.1:
G1      coherent  low-G    indep.   normal   peak
1.0000  0.01108      -     0.01108  0.20000  0.0028
0.6000  0.02538      -     0.01101  0.18750  0.0533
0.3000  0.05547   0.05692  0.01063  0.16216  0.2965
0.2000  0.07386   0.07155  0.01003  0.14286  0.5969
0.1387  0.08126   0.07696  0.00906  0.12339  0.8877
0.1000  0.07459   0.07071  0.00784  0.10526  1.0000
0.0500  0.03633   0.03578  0.00485  0.06897  0.6197
best G1 = 0.1387, ratio = 1.3873
gain over no barrier 1: factor 7.333
conductance at best G1: 23.98 mS
same as resistance: 41.71 ohm
conductance, no barrier 1: 3.27 mS
Neglected effects:
kT = 2.59e-05 eV, coherence energy = 2.52e-04 eV
gap/kT = 54.2
thermal change of g at best G1: -4.05 %
best G1/G2 at 0.3 K: 1.353
best mean G1/G2, angle-dependent barriers: 1.381
smooth layer: mean g = 0.0811, rms spread = 5.4 %
mean free path 204 nm
normal-state path while trapped, 2L/(G1+G2): 838 nm
chaotic layer, best G1: g = 0.0836 +- 0.0016
chaotic layer, G1 = 0.6: g = 0.0446 +- 0.0007
charging energy (barrier 2.0 nm, eps 10.0): 1.8e-06 eV
lead resistance per 1000 nm: 6.24 ohm
every check passed
```
